# Averaged Green functions measure an elastic scattering length, not the localisation length: verification in Python

```python
# Result under test: the decay rate kappa of the configuration-averaged Green
# function <G> is an elastic scattering (mean-free-path) rate, not the inverse localisation
# length gamma, defined by <ln|G|> ~ -gamma*n.  kappa stays positive for extended
# states, so the averaged G (CPA or exact) does not show Anderson localisation.
# Units: hopping t = 1, lattice spacing a = 1, hbar = 1.
# W: full width of box disorder; E: energy; v: group speed; Sigma: CPA self-energy;
# Gamma: half-width of Cauchy disorder; s = -Im Sigma at the band centre.
import numpy as np
from numpy.polynomial import Chebyshev

rng = np.random.default_rng(20240)
E, W = 0.5, 1.0
k = np.arccos(E / 2)
v = 2 * np.sin(k)
variance = W**2 / 12


def decaying_root(z):
    """Root of x + 1/x = z with |x| < 1: clean chain G(0,n) ~ x**n."""
    z = np.asarray(z, dtype=complex)
    x = (z - np.sqrt(z * z - 4)) / 2
    return np.where(np.abs(x) > 1, 1 / x, x)


def transverse_energies(mesh):
    q = 2 * np.pi * np.arange(mesh) / mesh
    return (2 * np.cos(q)[:, None] + 2 * np.cos(q)[None, :]).ravel()


def clean_local_g(z, transverse):
    x = decaying_root(z - transverse)
    return np.mean(1 / (1 / x - x))


nodes, weights = np.polynomial.legendre.leggauss(200)


def cpa(energy, width, transverse):
    """Single-site CPA for box disorder; returns Sigma and local G."""
    eps, sigma = nodes * width / 2, -0.5j
    for _ in range(20000):
        g = clean_local_g(energy - sigma, transverse)
        t_mean = np.sum(weights / 2 * (eps - sigma) / (1 - (eps - sigma) * g))
        step = t_mean / (1 + t_mean * g)
        sigma = sigma + step
        if abs(step) < 1e-12:
            return sigma, clean_local_g(energy - sigma, transverse)
    raise AssertionError("CPA iteration did not converge")


def wires(draw, n_max, samples):
    """End-to-end G of disordered wires of 1..n_max sites between clean leads."""
    lead = np.exp(-1j * k)
    g = np.full(samples, lead)
    product = np.ones(samples, dtype=complex)
    total = np.zeros(samples, dtype=complex)
    mean_g, mean_log, mean_unphased, mean_trans = [], [], [], []
    for _ in range(n_max):
        eps = draw(samples)
        total = total + eps
        g = 1 / (E - eps - g)
        product = product * g
        full = product / (1 - g * lead)
        size = np.abs(full)
        mean_g.append(full.mean())
        mean_log.append(np.log(size).mean())
        mean_unphased.append((full * np.exp(1j * total / v)).mean())
        mean_trans.append(((v * size)**2).mean())
    return tuple(map(np.array, (mean_g, mean_log, mean_unphased, mean_trans)))


def decay_rate(log_values, first, last):
    n = np.arange(first, last + 1)
    return -np.polyfit(n, log_values[first - 1:last], 1)[0]


# --- recursion against direct matrix inversion for one short wire
levels = rng.uniform(-1, 1, 12)
feed = iter(levels)
recursive = wires(lambda m: next(feed) * np.ones(m), 12, 1)[0][-1]
matrix = (E * np.eye(12) - np.diag(levels) - np.eye(12, k=1)
          - np.eye(12, k=-1)).astype(complex)
matrix[0, 0] -= np.exp(-1j * k)
matrix[-1, -1] -= np.exp(-1j * k)
assert abs(recursive - np.linalg.inv(matrix)[0, -1]) < 1e-10

# --- chain with box disorder: every state localised
samples = 100000
mean_g, mean_log, mean_unphased, mean_trans = wires(
    lambda m: rng.uniform(-W / 2, W / 2, m), 300, samples)
kappa = decay_rate(np.log(np.abs(mean_g)), 10, 100)
gamma = decay_rate(mean_log, 20, 300)
kappa_unphased = decay_rate(np.log(np.abs(mean_unphased)), 10, 100)
sigma_chain, _ = cpa(E, W, np.zeros(1))
kappa_cpa = -np.log(abs(decaying_root(E - sigma_chain)))
kappa_born, gamma_born = variance / v**2, variance / (2 * v**2)
assert abs(kappa / kappa_cpa - 1) < 0.05        # sampling noise and O(W^2) terms
assert abs(kappa_cpa / kappa_born - 1) < 0.05
assert abs(gamma / gamma_born - 1) < 0.05
assert abs(kappa_unphased / gamma_born - 1) < 0.07
assert abs(kappa / gamma - 2) < 0.12

# --- one-way channel: |G| constant, yet <G> decays (fourth-order Runge-Kutta)
wave = np.full(samples, -1j / v)
channel_mean = []
for cell in range(100):
    theta = (E - rng.uniform(-W / 2, W / 2, samples)) / (4 * v)
    factor = 1 + 1j * theta - theta**2 / 2 - 1j * theta**3 / 6 + theta**4 / 24
    wave = wave * factor**4
    channel_mean.append(wave.mean())
kappa_channel = decay_rate(np.log(np.abs(channel_mean)), 1, 100)
q_cell = W / (2 * v)
kappa_channel_formula = -np.log(np.sin(q_cell) / q_cell)
modulus_drift = np.max(np.abs(v * np.abs(wave) - 1))
assert modulus_drift < 1e-4
assert abs(kappa_channel / kappa_channel_formula - 1) < 0.05

# --- Cauchy disorder: average equals a uniformly absorbing wire, and so does <ln|G|>
Gamma, n_cauchy = 0.05, 60
c_mean, c_log, _, _ = wires(lambda m: Gamma * rng.standard_cauchy(m),
                            n_cauchy, samples)
absorbing = wires(lambda m: np.full(m, -1j * Gamma), n_cauchy, 1)[0]
log_absorbing = np.log(abs(absorbing[-1]))
log_of_mean, mean_of_log = np.log(abs(c_mean[-1])), c_log[-1]
assert abs(log_of_mean - log_absorbing) < 0.05
assert abs(mean_of_log - log_absorbing) < 0.03

# --- cubic lattice at the band centre: CPA against exact diagonalisation
coarse, fine = transverse_energies(32), transverse_energies(400)


def axial_rate_from_sum(sigma):
    """Asymptotic axial decay of averaged G from a Brillouin-zone sum."""
    x = decaying_root(-sigma - fine)
    top = np.max(np.abs(x))
    amp = [n * abs(np.mean((x / top)**n / (1 / x - x))) for n in (100, 200)]
    return -np.log(amp[1] / amp[0]) / 100 - np.log(top)


def cubes(side, width, count):
    """Mean participation number, spacing ratio and DOS of central states."""
    one = np.eye(side)
    ring = np.roll(one, 1, axis=0) + np.roll(one, -1, axis=0)
    hop = (np.kron(np.kron(ring, one), one) + np.kron(np.kron(one, ring), one)
           + np.kron(np.kron(one, one), ring))
    size = side**3
    low, high = int(0.4 * size), int(0.6 * size)
    part, ratio, dos = [], [], []
    for _ in range(count):
        e, psi = np.linalg.eigh(hop + np.diag(rng.uniform(-width / 2, width / 2, size)))
        part.append(np.mean(1 / np.sum(psi[:, low:high]**4, axis=0)))
        gap = np.diff(e[low:high])
        ratio.append(np.mean(np.minimum(gap[1:], gap[:-1])
                             / np.maximum(gap[1:], gap[:-1])))
        dos.append((high - low - 1) / (size * (e[high - 1] - e[low])))
    return np.mean(part), np.mean(ratio), np.mean(dos)


ratio_random_matrix, ratio_poisson = 4 - 2 * np.sqrt(3), 2 * np.log(2) - 1
cubic = {}
for width in (6.0, 30.0):
    sigma, g_local = cpa(0.0, width, coarse)
    assert abs(sigma.real) < 1e-8
    rate = np.arcsinh(-sigma.imag / 2)
    rate_sum = axial_rate_from_sum(sigma)
    assert abs(rate_sum / rate - 1) < 0.01
    small, large = cubes(6, width, 40), cubes(10, width, 6)
    dos_cpa = -g_local.imag / np.pi
    assert abs(dos_cpa / large[2] - 1) < 0.08
    cubic[width] = (-sigma.imag, rate, rate_sum, small[0], large[0], large[1],
                    dos_cpa, large[2])
assert cubic[6.0][4] / cubic[6.0][3] > 3.5      # grows nearly with volume
assert cubic[30.0][4] / cubic[30.0][3] < 1.5    # grows far less than volume
assert abs(cubic[6.0][5] - ratio_random_matrix) < 0.04
assert abs(cubic[30.0][5] - ratio_poisson) < 0.05

# --- smoothness of the CPA rate between the extended and the localised side


def cpa_rate(widths):
    return np.array([np.arcsinh(-cpa(0.0, w, coarse)[0].imag / 2)
                     for w in np.atleast_1d(widths)])


def threshold_curve(widths):
    return 0.05 * np.maximum(np.asarray(widths) - 18.0, 0)**1.5


probe = np.linspace(6.5, 29.5, 24)
probe_rate = cpa_rate(probe)
smooth_error = np.max(np.abs(
    Chebyshev.interpolate(cpa_rate, 27, domain=[6, 30])(probe) - probe_rate))
control_error = np.max(np.abs(
    Chebyshev.interpolate(threshold_curve, 27, domain=[6, 30])(probe)
    - threshold_curve(probe)))
assert smooth_error < 1e-4
assert control_error > 10 * smooth_error
assert np.all(np.diff(probe_rate) > 0)

print(f"CHAIN: W = {W:.1f} t, E = {E:.1f} t, v = {v:.4f} t a, samples = {samples}")
print(f"variance of site energy = {variance:.5f} t^2")
print(f"CPA Sigma = {sigma_chain.real:.5f} {sigma_chain.imag:+.5f} i t")
print(f"kappa, sampled <G>        = {kappa:.5f} 1/a")
print(f"kappa, CPA                = {kappa_cpa:.5f} 1/a")
print(f"kappa, weak disorder      = {kappa_born:.5f} 1/a")
print(f"gamma, sampled <ln|G|>    = {gamma:.5f} 1/a")
print(f"gamma, weak disorder      = {gamma_born:.5f} 1/a")
print(f"kappa/gamma, sampled      = {kappa / gamma:.3f}")
print(f"rate, forward phase removed = {kappa_unphased:.5f} 1/a")
print(f"decay length of <G>       = {1 / kappa:.1f} a")
print(f"mean free path 1/(2 kappa) = {1 / (2 * kappa):.1f} a")
print(f"localisation length       = {1 / gamma:.1f} a")
for n in (100, 200):
    print(f"n = {n}: mean transmission = {mean_trans[n - 1]:.4f}, "
          f"coherent part = {(v * abs(mean_g[n - 1]))**2:.5f}")
print(f"ONE-WAY CHANNEL: kappa sampled = {kappa_channel:.5f} 1/a")
print(f"kappa formula = {kappa_channel_formula:.5f} 1/a")
print(f"decay length of <G> = {1 / kappa_channel_formula:.1f} a")
print(f"largest change of |G| over 100 a, relative = {modulus_drift:.1e}")
print(f"CAUCHY CHAIN: Gamma = {Gamma:.2f} t, n = {n_cauchy}")
print(f"ln|<G>| = {log_of_mean:.4f}, <ln|G|> = {mean_of_log:.4f}, "
      f"absorbing wire = {log_absorbing:.4f} (G in 1/t)")
print("CUBIC LATTICE, E = 0 (CPA kappa along a cube axis)")
for width, c in cubic.items():
    print(f"W = {width:.0f} t: s = {c[0]:.4f} t, kappa = {c[1]:.4f} 1/a, "
          f"zone sum = {c[2]:.4f} 1/a")
    print(f"  decay length of CPA <G> along a cube axis = {1 / c[1]:.3f} a")
    print(f"  participation: 6^3 cube {c[3]:.1f}, 10^3 cube {c[4]:.1f} sites, "
          f"ratio {c[4] / c[3]:.2f}")
    print(f"  spacing ratio, 10^3 cube = {c[5]:.3f}")
    print(f"  DOS per site: CPA {c[6]:.5f}, diagonalised {c[7]:.5f} 1/t")
print(f"volume ratio of cubes = {10**3 / 6**3:.2f}")
print(f"spacing ratio: random-matrix estimate {ratio_random_matrix:.3f}, "
      f"uncorrelated {ratio_poisson:.3f}")
for i in (0, 6, 12, 18, 23):
    print(f"CPA scan: W = {probe[i]:.1f} t, axial decay length = {1 / probe_rate[i]:.3f} a")
print(f"interpolation error, CPA rate = {smooth_error:.1e} 1/a")
print(f"interpolation error, threshold control = {control_error:.1e} 1/a")
print("done: every assertion held")
```

Output:

```
CHAIN: W = 1.0 t, E = 0.5 t, v = 1.9365 t a, samples = 100000
variance of site energy = 0.08333 t^2
CPA Sigma = 0.00025 -0.04321 i t
kappa, sampled <G>        = 0.02266 1/a
kappa, CPA                = 0.02231 1/a
kappa, weak disorder      = 0.02222 1/a
gamma, sampled <ln|G|>    = 0.01121 1/a
gamma, weak disorder      = 0.01111 1/a
kappa/gamma, sampled      = 2.021
rate, forward phase removed = 0.01121 1/a
decay length of <G>       = 44.1 a
mean free path 1/(2 kappa) = 22.1 a
localisation length       = 89.2 a
n = 100: mean transmission = 0.2342, coherent part = 0.01070
n = 200: mean transmission = 0.0844, coherent part = 0.00012
ONE-WAY CHANNEL: kappa sampled = 0.01109 1/a
kappa formula = 0.01114 1/a
decay length of <G> = 89.8 a
largest change of |G| over 100 a, relative = 3.5e-06
CAUCHY CHAIN: Gamma = 0.05 t, n = 60
ln|<G>| = -2.2100, <ln|G|> = -2.2023, absorbing wire = -2.2097 (G in 1/t)
CUBIC LATTICE, E = 0 (CPA kappa along a cube axis)
W = 6 t: s = 1.1318 t, kappa = 0.5394 1/a, zone sum = 0.5394 1/a
  decay length of CPA <G> along a cube axis = 1.854 a
  participation: 6^3 cube 62.5, 10^3 cube 258.0 sites, ratio 4.13
  spacing ratio, 10^3 cube = 0.537
  DOS per site: CPA 0.11103, diagonalised 0.11032 1/t
W = 30 t: s = 9.2017 t, kappa = 2.2310 1/a, zone sum = 2.2310 1/a
  decay length of CPA <G> along a cube axis = 0.448 a
  participation: 6^3 cube 4.5, 10^3 cube 5.2 sites, ratio 1.16
  spacing ratio, 10^3 cube = 0.429
  DOS per site: CPA 0.03249, diagonalised 0.03264 1/t
volume ratio of cubes = 4.63
spacing ratio: random-matrix estimate 0.536, uncorrelated 0.386
CPA scan: W = 6.5 t, axial decay length = 1.646 a
CPA scan: W = 12.5 t, axial decay length = 0.779 a
CPA scan: W = 18.5 t, axial decay length = 0.583 a
CPA scan: W = 24.5 t, axial decay length = 0.496 a
CPA scan: W = 29.5 t, axial decay length = 0.452 a
interpolation error, CPA rate = 3.5e-12 1/a
interpolation error, threshold control = 2.3e-03 1/a
done: every assertion held
```
